# Landau-Zener lifetime of a polarized Dirac insulator in a static field

## Problem

A spinless one-dimensional insulator has, near its smallest gap, the Hamiltonian
\[
H(k)=\hbar v k\,\sigma_x+m\,\sigma_z .
\]
Here \(m>0\) is an energy, \(v>0\) is a velocity, and the bands \(\pm\sqrt{m^2+(\hbar v k)^2}\) are separated by the gap \(E_g=2m\). The valence band is filled. A uniform static field of magnitude \(E\), meaning the total macroscopic field inside the material, is present.

(a) With what probability \(P\) does an electron change band when the field drives it once through \(k=0\)?

(b) How often does this happen on a lattice of period \(a\), and how good is the Dirac form of the band there?

(c) How long does the polarized state live? Take \(E_g=1\) eV, \(v=10^6\) m/s, \(a=0.5\) nm, and fields between \(3\times10^7\) and \(2\times10^8\) V/m. These are round model values of semiconductor size.

The polarized state is the filled valence band as it is carried along by the field, with its charge displaced. It is not a ground state. The potential energy of an electron changes by \(eE\) per unit length, so moving an electron from the valence to the conduction band lowers the total energy once it has moved farther than \(E_g/(eE)\) along the force. The state is metastable, and interband tunnelling is its decay.

## Solution

### (a) One passage

**Mapping.** Describe the field by a uniform vector potential. An electron has charge \(-e\), so \(p\) is replaced by \(p+eA\). Let the field point along \(-x\). Since the field is \(-dA/dt\), this gives \(A=Et\). The Hamiltonian does not contain \(x\), so \(p\) is conserved, and \(\hbar k(t)=p+eEt\). With the origin of time at the passage through \(k=0\),
\[
H(t)=\alpha t\,\sigma_x+m\,\sigma_z,\qquad \alpha=veE .
\]
Reversing the field reverses the direction of the sweep and leaves the probability unchanged.

The eigenstates of \(\sigma_x\) are the diabatic states. Their energies \(\pm\alpha t\) cross at \(t=0\), and \(\sigma_z\) exchanges them, so \(m\) is their coupling. This is the Landau-Zener problem. The difference of the diabatic energies changes at the rate \(2\alpha\), not \(\alpha\).

Let \(a(t)\) and \(b(t)\) be the amplitudes of the states with energies \(+\alpha t\) and \(-\alpha t\); the amplitude \(a\) is used in part (a) alone and is not the lattice period. Define
\[
\tau=t\sqrt{\alpha/\hbar},\qquad \delta=\frac{m}{\sqrt{\hbar\alpha}} .
\]
Dividing the Schrödinger equation by \(\sqrt{\hbar\alpha}\) gives, with primes for \(d/d\tau\),
\[
i a'=\tau a+\delta b,\qquad i b'=-\tau b+\delta a .
\]

**Equation for one amplitude.** Differentiating the first equation gives \(ia''=a+\tau a'+\delta b'\). The second gives \(b'=i\tau b-i\delta a\), and the first gives \(\delta b=ia'-\tau a\). Therefore
\[
\delta b'=i\tau(ia'-\tau a)-i\delta^2a=-\tau a'-i(\tau^2+\delta^2)a .
\]
The terms in \(\tau a'\) cancel, and
\[
a''+(\tau^2+\delta^2+i)\,a=0 .
\]
Put \(a=e^{-i\tau^2/2}f\). Then \(a''=e^{-i\tau^2/2}(f''-2i\tau f'-if-\tau^2f)\), so that
\[
f''-2i\tau f'+\delta^2 f=0 .
\]

**Integral solution.** The coefficients are at most linear in \(\tau\), so an integral of exponentials turns this into a first-order equation. Try \(f=\int_C du\,e^{iu\tau}F(u)\) and write \(G=uF\). The three terms become
\[
f''=-\int_C du\,e^{iu\tau}\,uG,\qquad
\delta^2 f=\delta^2\int_C du\,e^{iu\tau}\,\frac{G}{u},
\]
\[
-2i\tau f'=2\tau\int_C du\,e^{iu\tau}G
=-2i\int_C du\,\frac{d e^{iu\tau}}{du}\,G
=2i\int_C du\,e^{iu\tau}\,\frac{dG}{du}.
\]
The last equality is an integration by parts, valid if the integrand vanishes at the ends of \(C\). The differential equation is satisfied if
\[
2i\frac{dG}{du}=\Big(u-\frac{\delta^2}{u}\Big)G
\quad\Rightarrow\quad
G=e^{-iu^2/4}\,u^{i\delta^2/2}.
\]
Let \(C\) run from upper left to lower right, parallel to \(e^{-i\pi/4}\), where \(e^{-iu^2/4}\) decays as a Gaussian. Let it pass below \(u=0\), with the branch cut of the power along the positive imaginary axis. Then \(\arg u=0\) on the positive real axis and \(\arg u=-\pi\) on the negative one.

The first amplitude equation gives \(\delta b=ia'-\tau a=ie^{-i\tau^2/2}f'\), and \(f'=i\int_C du\,e^{iu\tau}G\). The two amplitudes are therefore
\[
a=e^{-i\tau^2/2}\int_C du\,e^{iu\tau}\frac{G}{u},\qquad
b=-\frac{e^{-i\tau^2/2}}{\delta}\int_C du\,e^{iu\tau}G .
\]

**Long before and long after.** For large \(|\tau|\) each integral has two contributions: one from the branch point \(u=0\), and one from the stationary point of the phase
\[
u\tau-\frac{u^2}{4}=\tau^2-\frac{(u-2\tau)^2}{4},
\]
which lies at \(u=2\tau\).

Consider \(a\) as \(\tau\to-\infty\). The stationary point contributes a term proportional to \(1/(2\tau)\), which vanishes. Near the branch point \(e^{iu\tau}\) decays in the lower half-plane. The contour lies below the singularity and can be pushed down, so this contribution vanishes too. Hence \(a(-\infty)=0\), and the system starts in the state \(b\).

In \(b\), the branch-point contribution falls as \(1/|\tau|\), as the substitution \(u=w/|\tau|\) shows. The stationary point remains. Since \(\left|\int dw\,e^{-iw^2/4}\right|=\sqrt{4\pi}\),
\[
|b(\pm\infty)|^2=\frac{4\pi}{\delta^2}\left|(2\tau)^{i\delta^2/2}\right|^2 .
\]
For \(\tau>0\) the last factor is 1. For \(\tau<0\) the phase \(e^{-i\pi}\) of \(u\) gives \(|e^{i(-i\pi)\delta^2/2}|^2=e^{\pi\delta^2}\). The probability of remaining in the diabatic state is the ratio
\[
\frac{|b(+\infty)|^2}{|b(-\infty)|^2}=e^{-\pi\delta^2}.
\]

The state \(b\) has energy \(-\alpha t\). It belongs to the upper band long before the passage and to the lower band long after it, so remaining in it means changing band. The solution describes a transition from the upper to the lower band. The reverse transition has the same probability, because the two off-diagonal elements of a \(2\times2\) unitary matrix have equal modulus. Inserting \(\delta^2=m^2/(\hbar veE)\),
\[
\boxed{P=\exp\!\left(-\frac{\pi m^2}{\hbar veE}\right)=\exp\!\left(-\frac{\pi E_g^2}{4\hbar veE}\right)}
\]

For \(m\to0\) the probability tends to 1: \(\sigma_x\) is then conserved, the electron keeps its velocity, and this requires a change of band at \(k=0\). For a weak field \(P\) is exponentially small, and the insulator holds its polarization for a long time.

### (b) The lattice

A pure Dirac band extends over all \(k\) and has no Bloch period. A lattice supplies one. Take a chain with sites \(a/2\) apart, on-site energies alternating between \(+m\) and \(-m\), and hopping \(t_0\) between neighbours. With Bloch phases taken at the actual site positions,
\[
H(k)=2t_0\cos\frac{ka}{2}\,\sigma_x+m\,\sigma_z .
\]
The gap is smallest at \(ka=\pi\), once per Brillouin zone. With \(k=\pi/a+q\), the first coefficient is \(-2t_0\sin(qa/2)\approx-t_0a\,q\). This is the Dirac form with \(\hbar v=t_0a\), and the sign is again immaterial. The field moves \(k\) at the rate \(eE/\hbar\), so the zone of width \(2\pi/a\) is traversed in
\[
T_B=\frac{2\pi\hbar}{eEa}=\frac{h}{eEa}.
\]
Each electron passes the small gap once in this time. The probability \(P\) per Bloch period thus presupposes one avoided crossing per zone.

The curvature of the lattice band changes the exponent slightly. The change can be estimated by viewing the process in a static potential. At fixed total energy, the local band energy \(\varepsilon\) varies as \(eEx\). Where \(|\varepsilon|<m\) the wave is evanescent, \(k=\pi/a+i\kappa\), with
\[
\varepsilon^2=m^2-4t_0^2\sinh^2\frac{\kappa a}{2}.
\]
In the leading WKB approximation the probability is \(e^{-S}\), where
\[
S=2\int\kappa\,dx=\frac{4}{eE}\int_0^m\kappa\,d\varepsilon
=\frac{4}{eE}\int_0^{\kappa_c}\varepsilon\,d\kappa .
\]
The last two integrals are the same area under the curve, and \(\kappa_c\) is the value at \(\varepsilon=0\). Substitute \(2t_0\sinh(\kappa a/2)=m\sin\varphi\), so that \(\varepsilon=m\cos\varphi\), and let \(x_0=m/(2t_0)\):
\[
S=\frac{4m^2}{eEt_0a}\int_0^{\pi/2}\frac{\cos^2\varphi\,d\varphi}{\sqrt{1+x_0^2\sin^2\varphi}}
\approx\frac{4m^2}{\hbar veE}\left(\frac{\pi}{4}-\frac{x_0^2}{2}\,\frac{\pi}{16}\right)
=\frac{\pi m^2}{\hbar veE}\left(1-\frac{x_0^2}{8}\right).
\]
The Dirac mapping therefore needs \(m\ll2t_0\). Because the correction multiplies a large exponent, its effect on \(P\) grows as the field falls.

For the given parameters \(t_0=\hbar v/a=1.32\) eV and \(x_0=0.19\), so the exponent is smaller by 0.45 %. Direct integration of the Schrödinger equation across the zone at \(10^8\) V/m gives \(P=6.9\times10^{-6}\), against \(6.6\times10^{-6}\) from the Dirac formula, a difference of about 5.5 % relative to the latter. At \(3\times10^7\) V/m, where the Dirac exponent is 39.8, the same correction multiplies \(P\) by \(e^{0.0045\times39.8}\approx1.2\). Such factors are negligible in an order-of-magnitude lifetime estimate; the table in part (c) uses the Dirac formula.

### (c) The lifetime

**Rate.** A ring of \(N\) cells has \(N\) filled values of \(k\), spaced by \(2\pi/(Na)\). One of them passes the small gap every \(T_B/N\). The mean number of electron-hole pairs therefore grows at the rate \(NP/T_B\), or \(P/T_B\) per cell. The different \(k\) evolve independently, so the probability that no pair has appeared by time \(t\) is
\[
(1-P)^{Nt/T_B}=\exp\!\left[\frac{Nt}{T_B}\ln(1-P)\right]\approx e^{-NPt/T_B}\qquad(P\ll1).
\]
The lifetimes per cell and for the whole chain are
\[
\tau_{\rm cell}=\frac{T_B}{P}=\frac{h}{eEa}\exp\!\left(\frac{\pi m^2}{\hbar veE}\right),\qquad
\tau_N=\frac{\tau_{\rm cell}}{N}.
\]
The second is the time scale for the first pair to appear anywhere. With two independent spin species both are halved. An open chain must be longer than \(E_g/(eE)\), or no final state is available.

The counting starts from the polarized state, so the field must be switched on smoothly and slowly compared with \(\hbar/m\). A ramp with kinks suppresses the excitation only as a power of its duration: a linear ramp of \(10\hbar/m\) at \(5\times10^7\) V/m still leaves about \(8\times10^{-4}\) pairs for \(N=2000\), small compared with 1 but far more than \(NP\approx9\times10^{-8}\). In that state each \(k\) carries, to first order in the field, an admixture of the upper band of modulus \(\hbar\alpha m/(4\varepsilon^3)\), with \(\varepsilon=\sqrt{m^2+(\hbar vq)^2}\). A sudden switch-on leaves behind a real excitation of the same modulus. Summing its square over \(q\) gives \(\tfrac{3}{256}\,\tfrac{ma}{\hbar v}\,N/\delta^4\) pairs. For \(N=2000\) at \(10^8\) V/m this is about 0.6, far more than the \(NP\approx0.013\) created by tunnelling in one Bloch period.

**Phase memory.** The counting above is justified within the first Bloch period. Beyond it, every electron returns to the gap, and amplitudes from successive passages can interfere. An electron that starts in the lower band can reach the upper band after two passages by two routes: it changes band at the first passage or at the second. Each route has an amplitude of modulus \(\sqrt{P(1-P)}\). For a relative phase \(\phi\) the final probability is
\[
P(1-P)\,|1+e^{i\phi}|^2=2P(1-P)(1+\cos\phi),
\]
which lies between 0 and \(4P(1-P)\). Its phase average, \(2P(1-P)\), is the result for independent passages.

Without phase loss the exponential law does not extend beyond the first Bloch period. Advancing \(k\) by one zone turns \(H\) into \(\sigma_zH\sigma_z\). If \(U\) is the evolution over one period, \(n\) periods therefore give, up to a final \(\sigma_z\), the power \((\sigma_zU)^n\). Powers of a \(2\times2\) unitary matrix produce populations that oscillate with \(n\).

The exponential law over many periods thus assumes that phase memory is lost between passages but survives during each one. Even then it describes the first transition only: in this two-band model an excited electron returns with the same probability \(P\) per period, so the upper-band population after \(n\) periods is \([1-(1-2P)^n]/2\) and saturates at \(1/2\). \(\tau_{\rm cell}\) is the inverse of the initial rate. The coupling \(m\) exceeds the diabatic energy \(\alpha|t|\) for \(|t|<m/\alpha\), so for \(\delta\gtrsim1\) the duration of a passage is of the order of \(m/(veE)\); for \(\delta<1\) the longer time \(\sqrt{\hbar/\alpha}\) takes over. For the fields considered here \(\delta^2\) is about 1.9 or larger, and
\[
\frac{m/(veE)}{T_B}=\frac{ma}{hv}\approx0.06
\]
for each of them. The two times are separated, but this alone is not enough. At the gap the admixture of the upper band has, to first order in the field, a squared modulus \(1/(16\delta^4)\), about \(4\times10^{-3}\) at \(10^8\) V/m (higher orders raise it to about \(5\times10^{-3}\)), which is far more than \(P\). Noise with components at the frequency \(E_g/\hbar\) or above can turn this admixture into real pairs and shorten the lifetime. Noise well below that frequency can still assist the tunnelling, the more so the smaller \(P\) is: in the lattice model at \(3\times10^7\) V/m, a modulation of \(m\) by 1 meV multiplies \(P\) by about 7 at \(\hbar\omega=0.2\) eV and by about \(10^7\) at \(0.5\) eV. The estimate therefore assumes that the phase is lost through weak noise that is slow on the scale of a passage, \(\hbar\omega\lesssim\hbar veE/m\) (39 meV at \(3\times10^7\) V/m), and that changes \(\phi\) from one passage to the next. Even such noise is not neutral if it acts on the gap: a shift of \(m\) large enough to turn \(\phi\) by \(\pi\), 10 meV at \(3\times10^7\) V/m or 34 meV at \(10^8\) V/m, changes \(P\) by a factor of about 5.

**Numbers.** At \(E=10^8\) V/m the force is \(eE=0.1\) eV/nm, and \(\hbar v=0.658\) eV nm. Then
\[
\frac{\pi m^2}{\hbar veE}=\frac{\pi(0.5)^2}{0.658\times0.1}=11.9,\qquad P=6.6\times10^{-6}.
\]
The potential energy drop per cell is \(eEa=0.05\) eV, which gives \(T_B=8.3\times10^{-14}\) s and
\[
\tau_{\rm cell}=\frac{8.3\times10^{-14}\ \text{s}}{6.6\times10^{-6}}=1.3\times10^{-8}\ \text{s}.
\]
A chain 1 µm long has \(N=2000\) cells and lives about \(6\times10^{-12}\) s. It is much longer than the tunnelling length \(E_g/(eE)=10\) nm. The other cases follow in the same way.

| \(E\) (V/m) | \(P\) | \(T_B\) (s) | \(\tau_{\rm cell}\) (s) | \(\tau_N\), 1 µm (s) |
|---|---|---|---|---|
| \(3\times10^7\) | \(5.3\times10^{-18}\) | \(2.8\times10^{-13}\) | \(5.2\times10^{4}\) | \(26\) |
| \(5\times10^7\) | \(4.3\times10^{-11}\) | \(1.7\times10^{-13}\) | \(3.8\times10^{-3}\) | \(1.9\times10^{-6}\) |
| \(1\times10^8\) | \(6.6\times10^{-6}\) | \(8.3\times10^{-14}\) | \(1.3\times10^{-8}\) | \(6.3\times10^{-12}\) |
| \(2\times10^8\) | \(2.6\times10^{-3}\) | \(4.1\times10^{-14}\) | \(1.6\times10^{-11}\) | \(8\times10^{-15}\) |

The Bloch period changes by a factor of 7 over the table, while the lifetime per cell changes by more than fifteen orders of magnitude. The exponent decides the result. The 1 µm chain lives one second at about \(3.3\times10^7\) V/m; a field of \(5\times10^7\) V/m already reduces this to microseconds.

The last entry of the table is shorter than the Bloch period and only about three times \(m/(veE)=2.5\times10^{-15}\) s, the time scale of a single passage. A constant rate has little meaning on that scale, and the way the field is switched on matters. The entry says that a long chain does not hold its polarized state at this field.

**Reliability.** The same exponent makes the lifetime sensitive to the input. At \(10^8\) V/m, raising the gap by 10 % at fixed \(v\) multiplies the exponent by \(1.1^2=1.21\), and the lifetime by \(e^{0.21\times11.9}\approx12\). At this field an uncertainty of ten per cent in the gap is thus an uncertainty of one order of magnitude in the lifetime. The factor grows with the exponent: it is \(e^{0.21\times5.97}\approx3.5\) at \(2\times10^8\) V/m and \(e^{0.21\times39.8}\approx4\times10^3\) at \(3\times10^7\) V/m. The model also leaves out phonons, defects, carrier multiplication and motion transverse to the field. The table gives the lifetime against direct tunnelling in this one-dimensional model, not the breakdown field of a material. In lightly doped silicon, with a gap of 1.1 eV, avalanche breakdown sets in near \(3\times10^7\) V/m, the lowest field of the table, so the long lifetimes listed would not be seen in a thick sample of such a semiconductor. Every entry longer than \(T_B\) also rests on the assumed loss of phase memory between passages, which the model itself does not supply.

The numerical check checks the passage probability, the pair-creation rate of a filled band and the interference of two passages by direct time evolution.

## Table of computed values

```
Dirac passage: delta^2, P numerical, P formula
  0.2  0.533489  0.533488
  1.0  0.043213  0.043214
  2.0  0.001867  0.001867
gap = 1.00 eV, half gap m = 0.50 eV
v = 1.00e+06 m/s, a = 0.50 nm
hopping hbar v/a = 1.3164 eV
band-edge mass m/v^2 = 0.0879 m_e
field scale pi m^2/(hbar v e) = 1.1932e+09 V/m
chain length = 1.0 um, cells = 2000
Lattice: E (V/m), P Dirac, P lattice, exp(-S)
  1.0e+08  6.5746e-06  6.9436e-06  6.9330e-06
  3.0e+08  1.8734e-02  1.9062e-02  1.9068e-02
S / Dirac exponent = 0.99555
1-(m/2t0)^2/8 = 0.99549
Filled band at eEa = 0.30 eV:
  pairs per cell per Bloch period = 0.1376
  single-passage P = 0.1380
Two coherent passages, population / [4P(1-P)]:
  min 0.002, mean 0.503, max 0.998
E (V/m), exponent, P, T_B (s), tau_cell (s), tau_chain (s)
  3.0e+07 39.774 5.324e-18 2.757e-13 5.179e+04 2.589e+01
  5.0e+07 23.865 4.323e-11 1.654e-13 3.827e-03 1.914e-06
  1.0e+08 11.932 6.575e-06 8.271e-14 1.258e-08 6.290e-12
  2.0e+08 5.966 2.564e-03 4.136e-14 1.613e-11 8.065e-15
At E = 1.0e+08 V/m:
  potential drop per cell eEa = 0.050 eV
  tunnelling length gap/(eE) = 10.00 nm
  crossing time m/(v e E) = 5.00e-15 s
  lifetime factor for a 10 % larger gap = 12.25
Field for chain lifetime 1 s = 3.260e+07 V/m
```
